# Charge-Pumping Energy Window for Trapezoidal Gate Pulses and Its Edge-Time Dependence

## The measurement and the question

The gate of an n-channel MOSFET is pulsed between accumulation and inversion while source, drain and body are grounded. In inversion, interface traps capture electrons supplied by source and drain. In accumulation, they capture holes supplied by the body. Each electron that recombines this way carries one charge from the source-drain side to the body, and repeated pulses give a direct current. Its size depends on the energy range of traps that complete the exchange.

A trap near the conduction band can return its electron to the channel during the falling edge, before holes arrive. A trap near the valence band can return its hole to the body during the rising edge, before electrons arrive. Slower edges give both processes more time, so the useful range shrinks. With fixed emission fractions of the edges, a tenfold increase of both edge times removes \(2kT\ln10\) from it. On a real voltage ramp those fractions also change slowly, and the narrowing is somewhat smaller.

## Trap kinetics and the pumped charge

Let \(E\) be the trap energy measured from midgap, \(\varepsilon=E/kT\), and \(f\) the probability that the trap holds an electron. The electron and hole concentrations at the surface, per unit volume, are \(n\) and \(p\). The capture coefficients are \(c_n=\sigma_nv\) and \(c_p=\sigma_pv\), with capture cross-sections \(\sigma_{n,p}\) and thermal speed \(v\). Capture and emission give

\[
\frac{df}{dt}=c_n[n(1-f)-n_1f]+c_p[p_1(1-f)-pf].
\]

Detailed balance fixes the emission terms. In equilibrium with the Fermi level at the trap energy, \(f=1/2\), and each bracket must vanish separately. Hence

\[
n_1=n_ie^{\varepsilon},\qquad p_1=n_ie^{-\varepsilon}.
\]

The carriers are assumed to follow the gate quasi-statically. Since all contacts are grounded, they share one Fermi level and \(np=n_i^2\). Define

\[
u=\ln(n/n_i),\qquad g_n=c_nn_i,\qquad g_p=c_pn_i.
\]

Then \(n=n_ie^u\) and \(p=n_ie^{-u}\). The number of electrons taken from the channel by one trap in one cycle, net of those returned, is

\[
N=\oint c_n[n(1-f)-n_1f]\,dt .
\]

In the periodic state \(\oint df=0\), so the body supplies the same number of holes.

A form suited to computation follows from the equilibrium occupancy \(f_0=1/(1+e^{\varepsilon-u})\). Both \(n/(n+n_1)\) and \(p_1/(p+p_1)\) equal \(f_0\). The two brackets are therefore \((n+n_1)(f_0-f)\) and \((p+p_1)(f_0-f)\), which gives

\[
\frac{df}{dt}=R(f_0-f),\qquad R=c_n(n+n_1)+c_p(p+p_1),
\]
\[
N=\oint w\,df,\qquad w=\frac{c_n(n+n_1)}{R}.
\]

If \(u\) is held constant during a short step \(\delta t\), \(f-f_0\) decays by the factor \(e^{-R\delta t}\), and \(w\) times the change of \(f\) is the step's contribution to \(N\). This avoids subtracting the large, nearly equal capture and emission currents of inversion.

## The window for fixed emission times

Suppose first that electron capture stops abruptly on the falling edge, that a time \(t_e\) passes with negligible capture, and that hole capture then starts. On the rising edge the corresponding time is \(t_h\). The flat levels last long enough to fill and empty the traps, and \(g_{n,p}t_{e,h}\ll1\).

A trap enters the falling emission interval with \(f=1\). For \(\varepsilon\ge0\), hole emission is negligible because its exponent is at most \(g_pt_e\). Thus \(df/dt=-g_ne^\varepsilon f\), and the electron is still present at the end with probability

\[
f_e=\exp(-g_nt_ee^\varepsilon).
\]

For \(\varepsilon<0\), this expression is close to one, as it should be, since hole emission only keeps the trap full. On the rising edge the trap starts empty. By the same argument with the carriers exchanged, it is still empty when electrons return with probability

\[
h=\exp(-g_pt_he^{-\varepsilon}).
\]

The channel supplies \(h\) electrons when inversion forms and receives \(1-f_e\) during the next falling edge. Hence

\[
N=h-(1-f_e)=f_e+h-1 .
\]

This is close to one in the middle of the gap and falls to zero on either side. Setting each exponent to one defines the conventional edges,

\[
E_e=-kT\ln(g_nt_e),\qquad E_h=kT\ln(g_pt_h),
\]

and the conventional window

\[
\Delta E=E_e-E_h=-kT\ln(g_nt_e\,g_pt_h).
\]

Replacing \(t_e,t_h\) by \(10t_e,10t_h\) multiplies the argument by 100. The change is \(-kT\ln100=-2kT\ln10\): each edge time moves one energy edge by \(kT\ln10\). The logarithm arises because the emission rate depends exponentially on energy.

### The charge-equivalent width

The edges of \(N(E)\) are smooth. For uniform trap density \(D_{it}\), the charge measures the area \(\Delta E_Q=\int N\,dE\). The upper half requires, with \(a=g_nt_e\) and \(z=ae^\varepsilon\),

\[
\int_0^\infty e^{-ae^\varepsilon}d\varepsilon=\int_a^\infty\frac{e^{-z}}{z}\,dz .
\]

Integration by parts gives

\[
\int_a^\infty\frac{e^{-z}}z\,dz=-e^{-a}\ln a+\int_a^\infty e^{-z}\ln z\,dz .
\]

For small \(a\), the first term tends to \(-\ln a\), and the remaining integral to \(\int_0^\infty e^{-z}\ln z\,dz=\Gamma'(1)=-\gamma\), where \(\gamma=0.5772\) is Euler's constant. The upper half-width is therefore \(-\ln(g_nt_e)-\gamma\), in units of \(kT\). The term \(h-1\) adds at most \(g_pt_h\) in magnitude there and is dropped. The lower half is treated alike, so

\[
\Delta E_Q=-kT[\ln(g_nt_e)+\ln(g_pt_h)+2\gamma]=\Delta E-2\gamma kT .
\]

Extending the integrals to infinity requires both energy edges to lie several \(kT\) inside the band gap. The constant \(2\gamma kT\) drops out of the narrowing, but not out of a cross-section. If \(D_{it}\) and the emission times are known and the measured area is inserted in the conventional formula, the inferred \(\sqrt{\sigma_n\sigma_p}\) is too large by \(e^\gamma=1.78\).

This limit was tested by integrating the full rate equation with abrupt switching, for \(g_n=200\ \mathrm{s^{-1}}\) and \(g_p=50\ \mathrm{s^{-1}}\). Emission times of 50 and 500 ns gave areas of 23.258 and 18.653 \(kT\). The formula gives 23.258 and 18.653. Lengthening the falling interval alone moved the upper edge by 2.302 \(kT\) and the lower one by 0.0001 \(kT\).

### Where this limit ends

If the Fermi level at the high gate level lies several \(kT\) below \(E_e\), traps well above it stay mostly empty. The upper boundary is then close to that Fermi level, and changing \(t_e\) hardly moves it. This presumes a high level long enough for the few channel electrons to fill the traps, which is much longer than \(t_e\). As \(E_e\) comes within a few \(kT\) of the Fermi level, the emission limit gradually takes over. While that Fermi level lies below \(E_e\), and for equal emission times, the lower boundary also lies inside its emission limit: traps near the valence band fill by hole emission before the few channel electrons reach them, and so pump no charge. Weak accumulation acts in the same way with the carriers exchanged. At the other extreme, the two energy edges meet. For equal emission times this happens when the product \(g_nt_e\,g_pt_h\) approaches one. Emission of both carriers then matters throughout the window, and the logarithmic formula fails. The area formula degrades earlier: with equal factors and \(u=0\) during emission, it is low by about \(0.1\,kT\) at a product of \(10^{-3}\) and by \(0.4\,kT\) at \(10^{-2}\). If only one factor approaches one while the product stays small, the window is merely displaced from midgap: measuring \(\varepsilon\) from \(-\tfrac12\ln(g_n/g_p)\) makes the two emission rates symmetric, with \(\sqrt{g_ng_p}\) in place of both coefficients. Capture during the emission intervals is then negligible only if \(u\) lies near the same displaced point.

The cross-sections must also be independent of energy. If \(\sigma_n\) varies, the upper edge obeys \(\ln g_n(\varepsilon)+\varepsilon+\ln t_e=0\). Differentiation gives

\[
\frac{d\varepsilon}{d\ln t_e}=-\frac{1}{1+d\ln\sigma_n/d\varepsilon},
\]

so a cross-section that rises toward the conduction band reduces the shift.

## Emission time on a real ramp

Let the gate levels be \(V_L\) and \(V_H\), with swing \(V_A=V_H-V_L\), and let an edge last \(t\). The usual estimate assigns emission to the interval between flat band \(V_{FB}\) and threshold \(V_T\):

\[
t_{em}=\frac{V_T-V_{FB}}{V_A}\,t .
\]

With this fixed interval, a tenfold longer edge gives a tenfold longer emission time and the narrowing is \(2kT\ln10\). Capture, however, does not stop at a fixed voltage. It stops when the capture rate becomes too small for the ramp speed.

Consider the falling edge with \(r=|du/dt|\) constant. An electron emitted when the surface is at \(u\) may be recaptured from the channel later. The expected number of later electron captures is

\[
\int c_nn\,dt=\int_{-\infty}^{u}\frac{g_ne^{u'}}{r}\,du'=\frac{g_n}{r}e^u,
\]

so the emission is final with probability \(\exp[-(g_n/r)e^u]\). The trap must also not have captured a hole already. The earlier hole-capture integral is \((g_p/r)e^{-u}\), and this probability is \(\exp[-(g_p/r)e^{-u}]\). To first order in the emission rate, the effective emission time is

\[
t_{em}=\frac1r\int du\,\exp\!\left[-\frac{g_n}{r}e^u-\frac{g_p}{r}e^{-u}\right].
\]

For \(g_{n,p}\ll r\), the first term cuts off the integral at large positive \(u\) and the second at large negative \(u\). Each half is the integral evaluated above, with \(a=g_n/r\) or \(g_p/r\). Therefore

\[
t_{em}=\frac{u_1-u_2}{r},
\]
\[
u_1=\ln\frac r{g_n}-\gamma,\qquad u_2=-\ln\frac r{g_p}+\gamma .
\]

A trap at the edge of the window has an emission probability of order one over the whole interval. When \(u_1-u_2\) is large, little of that emission occurs in the cutoff regions, whose width is of order one. The survival probability is then well approximated by \(\exp(-g_ne^\varepsilon t_{em})\). The rising edge gives the same integral, with recapture of holes and arrival of electrons exchanging roles.

### Linear surface-potential ramp

Take equal edges and constant \(r\), and define

\[
y=u_1-u_2=\ln\frac{r^2}{g_ng_p}-2\gamma .
\]

Both emission times are \(y/r\). Substitution in the area formula gives

\[
\frac{\Delta E_Q}{kT}=-\ln\frac{g_ng_py^2}{r^2}-2\gamma
=\ln\frac{r^2}{g_ng_p}-2\gamma-2\ln y=y-2\ln y .
\]

At fixed swing \(r\propto1/t\), so \(dy/d\ln t=-2\) and

\[
\frac{d\Delta E_Q}{d\ln t}=-2kT\left(1-\frac2y\right).
\]

The correction has a direct meaning. A slower ramp lets each capture process continue to a lower carrier density, so a smaller part of the edge is left for emission. The emission time grows less than in proportion to \(t\). The correction vanishes only logarithmically as \(r/\sqrt{g_ng_p}\) grows.

With the same \(g_n,g_p\) as before, ramps of \(7\times10^8\) and \(7\times10^7\ \mathrm{s^{-1}}\) gave integrated areas of 23.545 and 19.271 \(kT\), against 23.542 and 19.265 from \(y-2\ln y\). The simulated narrowing was 4.275 \(kT\), compared with \(2\ln10=4.605\) for fixed emission fractions.

### Linear gate-voltage ramp

The gate voltage, not \(u\), is linear in time. Let the body be uniformly doped with acceptor density \(N_A\), \(u_F=\ln(N_A/n_i)\), and let \(s=u+u_F\) be the surface potential in units of \(kT/q\). With Boltzmann carriers the space charge at local potential \(s'\) is

\[
\rho=qN_A[e^{-s'}-1-e^{-2u_F}(e^{s'}-1)].
\]

Multiplying Poisson's equation by twice the potential gradient and integrating from the neutral body gives the squared surface field, \((2kTN_A/\epsilon_s)G\), where \(\epsilon_s\) is the silicon permittivity and

\[
G=e^{-s}+s-1+e^{-2u_F}(e^s-s-1).
\]

Gauss's law at the oxide then yields

\[
V-V_{FB}=\frac{kT}{q}s+\operatorname{sgn}(s)\frac{\sqrt{2\epsilon_skTN_AG}}{C_{ox}} .
\]

The local speed is \(r(u)=(V_A/t)/(dV/du)\). Solve the equations for \(u_1\) and \(u_2\) with \(r\) evaluated at the respective end, and set \(W=V(u_1)-V(u_2)\). The emission time is \(t_{em}=Wt/V_A\). For equal edges lengthened tenfold at fixed gate levels,

\[
\delta E=2kT\ln\frac{10W_{long}}{W_{short}}
=2kT\left[\ln10-\ln\frac{W_{short}}{W_{long}}\right].
\]

## Worked example for a high-k stack

The parameters are rough values for a silicon transistor at 300 K with 1.0 nm SiO₂ and 2.0 nm HfO₂. The equivalent oxide thickness is 1.39 nm and \(N_A=3\times10^{17}\ \mathrm{cm^{-3}}\). With \(\sigma_n=\sigma_p=10^{-15}\ \mathrm{cm^2}\), \(v=10^7\) cm/s and \(n_i=10^{10}\ \mathrm{cm^{-3}}\), both \(g\) values are \(100\ \mathrm{s^{-1}}\). The gate moves between \(-0.5\) and \(1.5\) V from flat band and stays 4 µs at each level. Edge times of 0.1 and 1 µs are compared.

The threshold lies 1.010 V above flat band. For the short edge, the conventional estimate is

\[
t_{em}=\frac{1.010}{2.0}\times100\ \mathrm{ns}=50.5\ \mathrm{ns},
\]
\[
\Delta E=-2(25.852\ \mathrm{meV})\ln(5.05\times10^{-6})=631\ \mathrm{meV}.
\]

Its edges, at \(\pm0.315\) eV or \(\pm12.2\,kT\), lie well inside the Fermi positions at the flat levels, \(u=-22.9\) and \(23.3\).

The ramp calculation gives \(W=0.8727\) V for the short edge and 0.7368 V for the long one. The corrected short-edge time is 43.6 ns, and

\[
\Delta E_Q=-2(25.852\ \mathrm{meV})[\ln(4.36\times10^{-6})+0.577]
=608\ \mathrm{meV}.
\]

For the long edge \(t_{em}=368\) ns and \(\Delta E_Q=498\) meV. Integrating the rate equation over the complete trapezoid gives 608.3 and 498.1 meV. The predicted narrowing is

\[
\delta E=51.704\left[2.3026-\ln\frac{0.8727}{0.7368}\right]\mathrm{meV}
=110.3\ \mathrm{meV},
\]

and the integration gives 110.2 meV. The fixed-interval value is 119.05 meV, or \(1.907\times10^{-20}\) J. The simulated narrowing is thus 7.4% below it.

For uniform \(D_{it}=2\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}\), the charge per cycle \(Q=qD_{it}\Delta E_Q\) is 19.49 nC/cm² for the short edge and 15.96 nC/cm² for the long one. The currents, 2.38 and 1.60 mA/cm², also contain the change of frequency from 122 to 100 kHz. Charges per cycle must therefore be compared when the flat-level times are held fixed.

The trap density follows from

\[
D_{it}=\frac{Q_{short}-Q_{long}}{q\,\delta E}.
\]

Using 119 meV for \(\delta E\) would return \(1.85\times10^{11}\) instead of \(2.0\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}\). If \(D_{it}\) varies with energy, the difference samples the two strips swept by the window edges, not the middle of the gap.

## Relation to real devices

The chosen \(D_{it}\) is plausible for a high-k stack with a thin interlayer, but process and annealing can change it by an order of magnitude. Cross-sections are also uncertain by orders of magnitude. The assumption most exposed in this stack is that all traps sit at the silicon interface. For SiO₂ alone, a rough estimate with electron mass \(0.5m_0\) and a 3.1 eV barrier puts the reach of electron capture during one flat level at 1.22 nm, beyond the 1.0 nm interlayer. In HfO₂, with mass \(0.17m_0\) and a 1.5 eV barrier, the decay is slower by the factor \(\sqrt{0.5\times3.1/(0.17\times1.5)}\approx2.5\), so the remaining 0.22 nm becomes about 0.5 nm. Holes face a higher SiO₂ barrier, about 4.5 eV. With the same mass their reach is only about 1.0 nm, so traps in the HfO₂ may not complete the exchange. If a lighter hole mass lets hole capture reach as far as electron capture, an assumed HfO₂ trap density of \(10^{19}\ \mathrm{cm^{-3}\,eV^{-1}}\) over this depth would add about \(5\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}\), more than twice the density of the interface traps. The absolute charge could then more than triple. Equal flat-level times keep this reach nearly the same in both measurements, but the model does not calculate how such traps respond to the edges.

Gate tunnelling is also comparable with the signal. A WKB estimate with barriers of 3.1 and 1.5 eV, masses of \(0.5m_0\) and \(0.17m_0\), and an assumed attempt rate of \(10^{13}\ \mathrm{s^{-1}}\) gives about 5 mA/cm² at the high level. Channel electrons lost to the gate are replaced by source and drain, so this component is absent from the body current. It would disturb a reading taken at source and drain. Tunnelling of holes in accumulation, or of valence-band electrons, does contribute to the body current. It is not estimated here and would have to be measured and subtracted.

The size of some other neglected effects can be estimated. The pumped trap charge shifts the gate voltage by about 8 mV. If all of it changed \(W\), the short-edge window would move by about \(2kT(0.008/0.873)=0.5\) meV. Boltzmann statistics fail at the high level, where they give \(n/N_c=4.8\), with \(N_c\) the effective conduction-band density of states. They also fail at the low level, where the calculated hole density is several times the valence-band value. At the short-edge capture cutoff this ratio is only \(1.4\times10^{-3}\), so degeneracy affects the emission interval little. Quantisation is not negligible there: the classical electron layer is only about 1 nm thick, and a triangular-well estimate lowers the sheet density to about one sixth of the classical value. If electron capture and emission are scaled by this field-dependent factor, which acts like a smaller \(\sigma_n\), both windows widen by roughly 30 meV and the narrowing changes by about 1 meV. The SiO₂ field is 3.3 MV/cm, below a rough breakdown scale of 10 MV/cm.

The quasi-static assumption requires the channel to follow its contacts while the electron density falls by a factor \(e\). Near the short-edge capture cutoff this takes \(1/r\approx1.4\) ns, much less than the whole edge. For a 1 µm channel and mobility 200 cm²/Vs, \(L^2/(\mu kT/q)\) is 1.9 ns. The slowest diffusion mode between two grounded ends decays \(\pi^2\) times faster, in about 0.2 ns, so a channel without traps would follow its contacts. This time grows as \(L^2\) and reaches 1.4 ns near 2.7 µm. The lag builds up before that length is reached. When the density at the contacts falls as \(e^{-rt}\), the diffusion equation gives a mid-channel density above the quasi-static one by the factor \(1/\cos[(L/2)\sqrt{r/D}]\), with \(D=\mu kT/q\). This is the settled value for a long exponential fall. With \(r\) taken at the short-edge cutoff it is 1.2 for 1 µm and 2.6 for 2 µm, though on the real ramp the lag in the longer channel has not fully settled by then. These figures leave out the traps as a sink. At the cutoff the electron sheet holds only about \(4\times10^9\ \mathrm{cm^{-2}}\) in a layer about 1 nm thick, while about \(1.2\times10^{11}\ \mathrm{cm^{-2}}\) traps must be filled on the rising edge. The capture rate per channel electron, about \(1.3\times10^{10}\ \mathrm{s^{-1}}\), exceeds the diffusion rate of \(5\times10^9\ \mathrm{s^{-1}}\) in a 1 µm channel, and neither rate depends on the edge time. A rough one-dimensional diffusion estimate with the traps as sink and source puts the mid-channel density on the rising edge at 0.14 to 0.19 of the quasi-static value. It moves both windows by about 2 meV and leaves the narrowing nearly unchanged. For 0.3 µm the short-edge window moves by about 0.1 meV. At this trap density the absolute windows given above therefore hold to the digits shown only for channels of a few tenths of a micrometre or less. At 358 K the fixed-interval narrowing rises to 142 meV. The window must then be recalculated with the larger \(n_i\), since \(g_n\) and \(g_p\) increase with it. The numerical output below lists the remaining intermediate values.

## Computed values

```
Temperature 300 K, kT = 25.852 meV
Inputs: n_i = 1.0e+10 cm^-3, v_th = 1.0e+07 cm/s
Inputs: sigma_n = sigma_p = 1.0e-15 cm^2, g = 100.0 1/s
Inputs: N_A = 3.0e+17 cm^-3, D_it = 2.0e+11 cm^-2 eV^-1
SiO2 1.0 nm, HfO2 2.0 nm (k = 20), EOT = 1.39 nm
C_ox = 2.484 uF/cm2, V_T - V_FB = 1.010 V
Gate levels from flat band: -0.5 V, 1.5 V; dwell 4.0 us each
u at low, high level: -22.93, 23.33; u_F = 17.22
Abrupt test (g_n 200, g_p 50 1/s; 50, 500 ns): areas 23.2577, 18.6528 kT
Fall edge alone x10: upper edge 2.3024 kT, lower edge 0.0001 kT
Linear ramps, |du/dt| = 7e8, 7e7 1/s: simulated 23.545, 19.271 kT
Linear ramps, formula: 23.542, 19.265 kT; simulated drop 4.275 kT
--- Edge time 0.1 us, frequency 122.0 kHz
Conventional emission time 50.50 ns, edges at +/-0.3153 eV
Conventional window 0.6306 eV; less 2 gamma kT: 0.6007 eV
Capture ends u1 = 15.21, u2 = -15.02; interval 0.8727 V
Corrected window 0.6083 eV, simulated 0.6083 eV
Charge per cycle 19.49 nC/cm2, current density 2.377 mA/cm2
--- Edge time 1.0 us, frequency 100.0 kHz
Conventional emission time 505.01 ns, edges at +/-0.2558 eV
Conventional window 0.5115 eV; less 2 gamma kT: 0.4817 eV
Capture ends u1 = 12.91, u2 = -12.79; interval 0.7368 V
Corrected window 0.4980 eV, simulated 0.4981 eV
Charge per cycle 15.96 nC/cm2, current density 1.596 mA/cm2
--- Narrowing for tenfold longer edges
2 kT ln 10 = 119.05 meV = 1.907e-20 J
Corrected formula 110.30 meV, simulated 110.20 meV
Simulated / ideal = 0.9256
--- Neglected effects
n/N_c at electron-capture cutoff (0.1 us edge): 1.44e-03
Boltzmann n/N_c at high level: 4.82
Gate-voltage shift by pumped trap charge: 7.85 mV
SiO2 field at high level: 3.25 MV/cm
Rough WKB gate current at high level: 4.5e+00 mA/cm2
Rough tunnelling reach of capture in one dwell: 1.22 nm
Diffusive channel transit, 1 um, 200 cm2/Vs: 1.93 ns
2 kT ln 10 at 358 K: 142.07 meV
```
